# Recoverable Energy and Efficiency of an Ideal Square Antiferroelectric Double Loop: test program

```python
"""
Energy storage in an antiferroelectric film with an ideal square double loop.

Result under test, per unit volume, for a slow cycle 0 -> peak -> 0:
    supplied = forward * jump,   recoverable = backward * jump,
    efficiency = backward / forward.
forward  : field at which the rising field switches the film to a polar state
backward : field at which the falling field switches it back to zero polarization
jump     : polarization of the polar state, measured from the unpolarized state
eps_b    : relative permittivity of a linear response common to all branches
           (0 counts the switching polarization only, 1 adds the vacuum term)

The independent road is a switching element driven along a sampled field ramp;
the work of the source is summed as voltage times charge increment.
"""
import numpy as np
from scipy.constants import epsilon_0

MV_CM = 1e8        # V/m
UC_CM2 = 1e-2      # C/m^2
J_CM3 = 1e6        # J/m^3
WH_PER_L = 3.6e6   # J/m^3

THICKNESS = 10e-9  # m
AREA = 1e-12       # m^2
VOLUME = THICKNESS * AREA
STEPS = 20000      # field samples per leg


def source_work(turning_fields, forward, backward, jump, eps_b=0.0):
    """Work done by the source (J) on each leg between turning fields."""
    state = 0
    field_old = turning_fields[0]
    charge_old = AREA * eps_b * epsilon_0 * field_old
    legs = []
    for start, stop in zip(turning_fields[:-1], turning_fields[1:]):
        total = 0.0
        for field in np.linspace(start, stop, STEPS + 1)[1:].tolist():
            if state == 0 and abs(field) >= forward:
                state = 1 if field > 0 else -1
            elif state != 0 and state * field <= backward:
                state = 0
            charge = AREA * (eps_b * epsilon_0 * field + jump * state)
            mean_voltage = 0.5 * (field + field_old) * THICKNESS
            total += mean_voltage * (charge - charge_old)
            field_old, charge_old = field, charge
        legs.append(total)
    return legs


forward = 3.0 * MV_CM
backward = 2.0 * MV_CM
jump = 20.0 * UC_CM2
peak = 3.5 * MV_CM

# A jump is located only to within one field sample.
tolerance = peak / STEPS * jump

# Main result: terminal work against the area formulas.
work_up, work_down = source_work([0.0, peak, 0.0], forward, backward, jump)
supplied_sim = work_up / VOLUME
returned_sim = -work_down / VOLUME
supplied = forward * jump
recoverable = backward * jump
efficiency = backward / forward
assert abs(supplied_sim - supplied) < tolerance
assert abs(returned_sim - recoverable) < tolerance
assert abs(returned_sim / supplied_sim - efficiency) < 2e-4

# Other loops: the efficiency must not depend on the jump.
for f, b, p in [(3.0, 2.0, 7.0), (2.2, 0.5, 20.0), (3.3, 3.1, 35.0)]:
    up, down = source_work([0.0, peak, 0.0], f * MV_CM, b * MV_CM, p * UC_CM2)
    assert abs(-down / VOLUME - b * p * J_CM3) < peak / STEPS * p * UC_CM2
    assert abs(-down / up - b / f) < 2e-4

# A higher peak field changes nothing when the branches are flat.
high_peak = 4.5 * MV_CM
up, down = source_work([0.0, high_peak, 0.0], forward, backward, jump)
assert abs(up / VOLUME - supplied) < high_peak / STEPS * jump
assert abs(-down / VOLUME - recoverable) < high_peak / STEPS * jump

# Peak below the forward field: nothing is stored when the branches are flat.
low_peak = 2.9 * MV_CM
low_up, low_down = source_work([0.0, low_peak, 0.0], forward, backward, jump)
assert low_up == 0.0 and low_down == 0.0

# Discharge stopped above the backward field: nothing is returned when the
# branches are flat (a linear response would return part of its own energy).
stop_field = 2.5 * MV_CM
_, stopped = source_work([0.0, peak, stop_field], forward, backward, jump)
assert stopped == 0.0

# Negative backward field: the film stays polarized at zero field.
_, remanent = source_work([0.0, peak, 0.0], forward, -0.5 * MV_CM, jump)
assert remanent == 0.0

# Full bipolar cycle: two loops, twice the loss, same efficiency.
bipolar = source_work([0.0, peak, 0.0, -peak, 0.0], forward, backward, jump)
bipolar_loss = sum(bipolar) / VOLUME
bipolar_efficiency = -(bipolar[1] + bipolar[3]) / (bipolar[0] + bipolar[2])
assert abs(bipolar_loss - 2 * (forward - backward) * jump) < 4 * tolerance
assert abs(bipolar_efficiency - efficiency) < 2e-4

# Linear capacitor that holds the same charge (jump * AREA) at the forward field.
eps_linear = jump / (epsilon_0 * forward)
_, linear_down = source_work([0.0, forward, 0.0], forward, backward, 0.0,
                             eps_linear)
linear_returned = -linear_down / VOLUME
assert abs(linear_returned / (0.5 * forward * jump) - 1) < 1e-8

# Linear response added to both branches.
background = {}
for eps_b in (1.0, 30.0):
    up, down = source_work([0.0, peak, 0.0], forward, backward, jump, eps_b)
    extra = 0.5 * epsilon_0 * eps_b * peak**2
    assert abs(up / VOLUME - (supplied + extra)) < tolerance
    assert abs(-down / VOLUME - (recoverable + extra)) < tolerance
    assert -down / up > returned_sim / supplied_sim
    background[eps_b] = (extra, supplied + extra, recoverable + extra)

print("INPUTS")
print(f"forward field                 {forward / MV_CM:.1f} MV/cm")
print(f"backward field                {backward / MV_CM:.1f} MV/cm")
print(f"polarization jump             {jump / UC_CM2:.1f} uC/cm^2")
print(f"peak field                    {peak / MV_CM:.1f} MV/cm")
print(f"film thickness                {THICKNESS * 1e9:.1f} nm")
print(f"film area                     {AREA * 1e12:.1f} um^2")
print("MODEL CAPACITOR")
print(f"forward switching voltage     {forward * THICKNESS:.2f} V")
print(f"backward switching voltage    {backward * THICKNESS:.2f} V")
print(f"switched charge               {jump * AREA * 1e12:.3f} pC")
print(f"energy supplied (formula)     {supplied * VOLUME * 1e12:.3f} pJ")
print(f"energy returned (formula)     {recoverable * VOLUME * 1e12:.3f} pJ")
print("ENERGY DENSITIES")
print(f"1 MV/cm times 1 uC/cm^2       {MV_CM * UC_CM2 / J_CM3:.3f} J/cm^3")
print(f"supplied, formula             {supplied / J_CM3:.2f} J/cm^3")
print(f"supplied, summed V dQ         {supplied_sim / J_CM3:.2f} J/cm^3")
print(f"recoverable, formula          {recoverable / J_CM3:.2f} J/cm^3")
print(f"recoverable, summed V dQ      {returned_sim / J_CM3:.2f} J/cm^3")
print(f"recoverable, converted        {recoverable / WH_PER_L:.1f} Wh/L")
print(f"lost per one-sided cycle      {(supplied - recoverable) / J_CM3:.2f} J/cm^3")
print(f"efficiency, formula           {100 * efficiency:.1f} %")
print(f"efficiency, summed V dQ       {100 * returned_sim / supplied_sim:.1f} %")
print("CONDITIONS AND COMPARISONS (summed V dQ)")
print(f"peak {low_peak / MV_CM:.1f} MV/cm: supplied      {low_up / VOLUME / J_CM3:.2f} J/cm^3")
print(f"stop at {stop_field / MV_CM:.1f} MV/cm: returned   {abs(stopped) / VOLUME / J_CM3:.2f} J/cm^3")
print(f"lost per bipolar cycle        {bipolar_loss / J_CM3:.2f} J/cm^3")
print(f"bipolar efficiency            {100 * bipolar_efficiency:.1f} %")
print(f"linear capacitor returns      {linear_returned / J_CM3:.2f} J/cm^3")
print("LINEAR RESPONSE ADDED (formula, at the peak field)")
for eps_b, (extra, total_in, total_out) in background.items():
    print(f"eps_b = {eps_b:.0f}: added energy       {extra / J_CM3:.2f} J/cm^3")
    print(f"eps_b = {eps_b:.0f}: supplied           {total_in / J_CM3:.2f} J/cm^3")
    print(f"eps_b = {eps_b:.0f}: recoverable        {total_out / J_CM3:.2f} J/cm^3")
    print(f"eps_b = {eps_b:.0f}: efficiency         {100 * total_out / total_in:.1f} %")
print("every check passed")
```

It prints:

```
INPUTS
forward field                 3.0 MV/cm
backward field                2.0 MV/cm
polarization jump             20.0 uC/cm^2
peak field                    3.5 MV/cm
film thickness                10.0 nm
film area                     1.0 um^2
MODEL CAPACITOR
forward switching voltage     3.00 V
backward switching voltage    2.00 V
switched charge               0.200 pC
energy supplied (formula)     0.600 pJ
energy returned (formula)     0.400 pJ
ENERGY DENSITIES
1 MV/cm times 1 uC/cm^2       1.000 J/cm^3
supplied, formula             60.00 J/cm^3
supplied, summed V dQ         60.00 J/cm^3
recoverable, formula          40.00 J/cm^3
recoverable, summed V dQ      40.00 J/cm^3
recoverable, converted        11.1 Wh/L
lost per one-sided cycle      20.00 J/cm^3
efficiency, formula           66.7 %
efficiency, summed V dQ       66.7 %
CONDITIONS AND COMPARISONS (summed V dQ)
peak 2.9 MV/cm: supplied      0.00 J/cm^3
stop at 2.5 MV/cm: returned   0.00 J/cm^3
lost per bipolar cycle        40.00 J/cm^3
bipolar efficiency            66.7 %
linear capacitor returns      30.00 J/cm^3
LINEAR RESPONSE ADDED (formula, at the peak field)
eps_b = 1: added energy       0.54 J/cm^3
eps_b = 1: supplied           60.54 J/cm^3
eps_b = 1: recoverable        40.54 J/cm^3
eps_b = 1: efficiency         67.0 %
eps_b = 30: added energy       16.27 J/cm^3
eps_b = 30: supplied           76.27 J/cm^3
eps_b = 30: recoverable        56.27 J/cm^3
eps_b = 30: efficiency         73.8 %
every check passed
```
